# LAPW matrices for a constant potential and their free-electron limit: a numerical check

```python
"""LAPW matrices for a constant potential V0 (empty lattice), Hartree units inside.

Result under test, with K = k+G, sphere radius R, cell volume Omega:
  O(G) = delta(G,0) - (4 pi R^3/Omega) j1(GR)/(GR)            interstitial integral
  S = O + (4 pi/Omega) sum_l (2l+1) P_l [a a' + b b' N_l]
  H = (K.K'/2 + V0) O + (4 pi/Omega) sum_l (2l+1) P_l
      [E (a a' + b b' N_l) + a b' + (R^2/2) j_l(KR) K' j_l'(K'R)]
a, b: matching coefficients of u_l and its energy derivative udot_l; N_l = <udot|udot>.
The eigenvalues tend to V0 + K^2/2 up to an error of fourth order in (level - E),
which vanishes when the linearisation energy E equals the level.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import spherical_jn, eval_legendre

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10      # angstrom

a_ang, R_ang, V0_ev, E_ev = 4.0, 1.6, -10.0, -4.0
a_lat, R = a_ang / BOHR, R_ang / BOHR
V0, E_lin = V0_ev / HARTREE, E_ev / HARTREE
Omega = a_lat**3
g_unit = 2 * np.pi / a_lat
k_frac = np.array([0.1, 0.2, 0.3])

x_gl, w_gl = np.polynomial.legendre.leggauss(40)
r_grid = R * (x_gl + 1) / 2
w_grid = R / 2 * w_gl * r_grid**2


def radial(l, E):
    """u and udot on the grid, their values and slopes at R, and N_l."""
    kap = np.sqrt(2 * (E - V0))
    j = spherical_jn(l, kap * r_grid)
    g = -r_grid / kap * spherical_jn(l + 1, kap * r_grid)
    norm = np.sum(w_grid * j * j)
    c = np.sum(w_grid * j * g) / norm
    root = np.sqrt(norm)
    u, ud = j / root, (g - c * j) / root
    jR = spherical_jn(l, kap * R)
    jpR = kap * spherical_jn(l, kap * R, derivative=True)
    j1R = spherical_jn(l + 1, kap * R)
    gR = -R / kap * j1R
    gpR = -j1R / kap - R * spherical_jn(l + 1, kap * R, derivative=True)
    edge = np.array([jR, jpR, gR - c * jR, gpR - c * jpR]) / root
    return u, ud, edge, np.sum(w_grid * ud * ud)


def interstitial(dK):
    x = np.linalg.norm(dK, axis=-1) * R
    zero = x < 1e-9
    safe = np.where(zero, 1.0, x)
    ratio = np.where(zero, 1 / 3, spherical_jn(1, safe) / safe)
    return np.where(zero, 1.0, 0.0) - 4 * np.pi * R**3 / Omega * ratio


def assemble(K, E, lmax, gradient_form=True):
    size = np.linalg.norm(K, axis=1)
    dots = K @ K.T
    cosine = np.clip(dots / np.outer(size, size), -1, 1)
    S = interstitial(K[:, None, :] - K[None, :, :])
    kinetic = dots / 2 if gradient_form else size[None, :]**2 / 2
    H = (kinetic + V0) * S
    for l in range(lmax + 1):
        _, _, (u, up, ud, udp), N = radial(l, E)
        val = spherical_jn(l, size * R)
        slope = size * spherical_jn(l, size * R, derivative=True)
        W = -2 / R**2
        a = (val * udp - slope * ud) / W
        b = (slope * u - val * up) / W
        s = np.outer(a, a) + N * np.outer(b, b)
        h = E * s + np.outer(a, b)
        if gradient_form:
            h = h + R**2 / 2 * np.outer(val, slope)
        weight = 4 * np.pi / Omega * (2 * l + 1) * eval_legendre(l, cosine)
        S = S + weight * s
        H = H + weight * h
    return S, H


def waves(RKmax):
    n = np.array(list(itertools.product(range(-6, 7), repeat=3)))
    K = g_unit * (n + k_frac)
    size = np.linalg.norm(K, axis=1)
    keep = size * R <= RKmax
    return K[keep][np.argsort(size[keep])]


def bands(K, E, lmax, count=5):
    S, H = assemble(K, E, lmax)
    assert np.max(abs(H - H.T)) < 1e-9
    return eigh((H + H.T) / 2, (S + S.T) / 2, eigvals_only=True)[:count]


# ---- quadrature over the cell with the sphere removed: six pyramids
def outside_nodes(n=24):
    t, w = np.polynomial.legendre.leggauss(n)
    p, q, s = np.meshgrid(t, t, (t + 1) / 2, indexing="ij")
    wt = w[:, None, None] * w[None, :, None] * w[None, None, :] / 2
    half = a_lat / 2
    s0 = R / (half * np.sqrt(1 + p * p + q * q))
    scale = s0 + (1 - s0) * s
    weight = (half**3 * scale**2 * (1 - s0) * wt).ravel()
    pts = []
    for axis in range(3):
        for sign in (1, -1):
            d = np.stack([sign * np.ones_like(p), p, q], axis=-1)
            pts.append((half * scale[..., None] * np.roll(d, axis, axis=-1)).reshape(-1, 3))
    return np.concatenate(pts), np.tile(weight, 6)


out_pts, out_w = outside_nodes()
quad_error = 0.0
for n in ([0, 0, 0], [1, 0, 0], [1, 1, 0], [2, 1, 0]):
    G = g_unit * np.array(n, float)
    direct = np.sum(out_w * np.exp(1j * out_pts @ G)) / Omega
    quad_error = max(quad_error, abs(direct - interstitial(G)))
assert quad_error < 1e-9

# ---- udot is the energy derivative of normalised u; Wronskian at R
step = 1e-3
wronskian_error = 0.0
for l in range(5):
    u, ud, edge, N = radial(l, E_lin)
    fd = (radial(l, E_lin + step)[0] - radial(l, E_lin - step)[0]) / (2 * step)
    assert np.max(abs(fd - ud)) < 1e-4 * np.max(abs(ud))
    W = edge[0] * edge[3] - edge[1] * edge[2]
    wronskian_error = max(wronskian_error, abs(R**2 * W + 2))
assert wronskian_error < 1e-9


# ---- matrix elements from the basis functions themselves
def inside(K, pts, E, lmax):
    kap, size = np.sqrt(2 * (E - V0)), np.linalg.norm(K)
    r = np.linalg.norm(pts, axis=1)
    cosine = np.clip(pts @ K / (size * r), -1, 1)
    total = np.zeros(len(r), complex)
    x = kap * R
    for l in range(lmax + 1):
        j, jp = spherical_jn(l, x), spherical_jn(l, x, derivative=True)
        jpp = -2 / x * jp - (1 - l * (l + 1) / x**2) * j
        match = np.array([[j, R * jp], [kap * jp, jp + x * jpp]])
        target = [spherical_jn(l, size * R),
                  size * spherical_jn(l, size * R, derivative=True)]
        c = np.linalg.solve(match, target)
        f = c[0] * spherical_jn(l, kap * r)
        f = f + c[1] * r * spherical_jn(l, kap * r, derivative=True)
        total += (2 * l + 1) * 1j**l * eval_legendre(l, cosine) * f
    return total / np.sqrt(Omega)


def gradient(K, pts, E, lmax, h=0.01):
    parts = []
    for e in np.eye(3) * h:
        near = inside(K, pts + e, E, lmax) - inside(K, pts - e, E, lmax)
        far = inside(K, pts + 2 * e, E, lmax) - inside(K, pts - 2 * e, E, lmax)
        parts.append((8 * near - far) / (12 * h))
    return np.array(parts)


xr, wr = np.polynomial.legendre.leggauss(14)
xc, wc = np.polynomial.legendre.leggauss(10)
phi = 2 * np.pi * np.arange(16) / 16
rr, cc, pp = np.meshgrid(R * (xr + 1) / 2, xc, phi, indexing="ij")
ss = np.sqrt(1 - cc**2)
in_pts = np.stack([rr * ss * np.cos(pp), rr * ss * np.sin(pp), rr * cc], -1).reshape(-1, 3)
in_w = (R / 2 * wr[:, None, None] * wc[None, :, None] * rr**2 * 2 * np.pi / 16).ravel()

pair = waves(4.0)[:2]
S_formula, H_formula = assemble(pair, E_lin, 5)
values = [inside(K, in_pts, E_lin, 5) for K in pair]
grads = [gradient(K, in_pts, E_lin, 5) for K in pair]
element_error = 0.0
for i in range(2):
    for j in range(2):
        o = np.sum(out_w * np.exp(1j * out_pts @ (pair[j] - pair[i]))) / Omega
        s = np.sum(in_w * values[i].conj() * values[j])
        t = np.sum(in_w * np.sum(grads[i].conj() * grads[j], axis=0)) / 2
        h = t + V0 * s + (pair[i] @ pair[j] / 2 + V0) * o
        element_error = max(element_error, abs(s + o - S_formula[i, j]),
                            abs(h - H_formula[i, j]))
assert element_error < 1e-6

print(f"a = {a_ang:.2f} A, R = {R_ang:.2f} A, V0 = {V0_ev:.2f} eV, E_l = {E_ev:.2f} eV")
print("k in units of 2pi/a:", k_frac, f"; 2pi/a = {g_unit / BOHR:.5f} 1/A")
print(f"sphere volume fraction = {4 * np.pi * R**3 / (3 * Omega):.5f}")
print(f"largest error of interstitial formula against quadrature = {quad_error:.1e}")
print(f"largest error of R^2 W = -2 (atomic units) = {wronskian_error:.1e}")
print(f"largest matrix-element error, l_max 5, against quadrature = {element_error:.1e} Ha")

# ---- worked two-wave matrix
dK = pair[1] - pair[0]
xG = np.linalg.norm(dK) * R
print("two waves, G/(2pi/a):", np.round(pair / g_unit - k_frac).astype(int).tolist())
print(f"GR = {xG:.5f}, j1(GR)/(GR) = {spherical_jn(1, xG) / xG:.6f}")
S_old, H_old = assemble(pair, E_lin, -1)
print(f"interstitial: S11 {S_old[0, 0]:.6f}, S12 {S_old[0, 1]:.6f}, "
      f"H11 {H_old[0, 0] * HARTREE:.5f} eV, H12 {H_old[0, 1] * HARTREE:.5f} eV")
for l in range(4):
    S_new, H_new = assemble(pair, E_lin, l)
    dS, dH = S_new - S_old, (H_new - H_old) * HARTREE
    N_ev = radial(l, E_lin)[3] / HARTREE**2
    print(f"l={l}: N_l {N_ev:.3e} eV^-2, adds S11 {dS[0, 0]:.6f}, S12 {dS[0, 1]:.6f}, "
          f"H11 {dH[0, 0]:.5f} eV, H12 {dH[0, 1]:.5f} eV")
    S_old, H_old = S_new, H_new
S2, H2 = assemble(pair, E_lin, 12)
print(f"l_max 12: S11 {S2[0, 0]:.6f}, S12 {S2[0, 1]:.6f}, S22 {S2[1, 1]:.6f}")
print(f"l_max 12: H11 {H2[0, 0] * HARTREE:.5f}, H12 {H2[0, 1] * HARTREE:.5f}, "
      f"H22 {H2[1, 1] * HARTREE:.5f} eV")
print("two-wave eigenvalues (eV):", np.round(bands(pair, E_lin, 12, 2) * HARTREE, 5))

# ---- convergence of five bands
K_all = waves(10.0)
free = V0 + np.sum(K_all[:5]**2, axis=1) / 2
print("free-electron levels 1-5 (eV):", np.round(free * HARTREE, 5))


def show(errors):
    return " ".join(f"{e:10.2e}" for e in errors)


print("errors of bands 1-5 (eV) against l_max, at R Kmax = 8")
K8 = waves(8.0)
by_l = {}
for lmax in (2, 4, 6, 8, 10, 12):
    by_l[lmax] = (bands(K8, E_lin, lmax) - free) * HARTREE
    print(f"l_max {lmax:2d}: {show(by_l[lmax])}")
assert by_l[2][4] < 0
l_shift = np.max(abs(by_l[12] - by_l[10]))
assert l_shift < 1e-5
print(f"largest shift from l_max 10 to 12 = {l_shift:.1e} eV")

print("errors of bands 1-5 (eV) against R Kmax, at l_max = 12")
by_cut = []
for cut in (4.0, 6.0, 8.0, 10.0):
    K = waves(cut)
    by_cut.append((bands(K, E_lin, 12) - free) * HARTREE)
    s_min = eigh(assemble(K, E_lin, 12)[0], eigvals_only=True)[0]
    print(f"R Kmax {cut:4.1f}, {len(K):3d} waves, least S eigenvalue {s_min:.1e}: "
          f"{show(by_cut[-1])}")
by_cut = np.array(by_cut)
assert np.all(np.diff(by_cut, axis=0) < 1e-8)      # nested sets: eigenvalues descend
assert np.all(by_cut > -1e-7)
print(f"largest shift from R Kmax 8 to 10 = {np.max(abs(by_cut[-1] - by_cut[-2])):.1e} eV")

# ---- lower bound on the error of band 1 for complete l, at any plane-wave cutoff
distance2 = 0.0
for l in range(13):
    u, ud, _, N = radial(l, E_lin)
    f = spherical_jn(l, np.linalg.norm(K_all[0]) * r_grid)
    rest = f - np.sum(w_grid * u * f) * u - np.sum(w_grid * ud * f) / N * ud
    distance2 += 4 * np.pi / Omega * (2 * l + 1) * np.sum(w_grid * rest**2)
bound = (free[1] - free[0]) * distance2 * HARTREE
assert bound > 1e-9 and np.all(by_cut[:, 0] > bound)
print(f"band 1: d^2 = {distance2:.3e}, lower bound on error for complete l = {bound:.3e} eV")

# ---- fourth-order law in the distance of E from the level of band 5
K6 = waves(6.0)
mean_error = []
for delta_ev in (2.0, 4.0):
    errs = [(bands(K6, free[4] + sg * delta_ev / HARTREE, 12)[4] - free[4]) * HARTREE
            for sg in (-1, 1)]
    mean_error.append(np.mean(errs))
    print(f"band 5, R Kmax 6, E_l = level -/+ {delta_ev:.0f} eV: errors {show(errs)} eV")
power = np.log2(mean_error[1] / mean_error[0])
assert abs(power - 4) < 0.25
print(f"power of the mean error in |level - E_l| = {power:.3f}")

# ---- exact recovery when E equals the level, at the smallest cutoff
K4 = waves(4.0)
recovered = np.array([bands(K4, free[n], 12)[n] for n in range(5)])
recovery = np.max(abs(recovered - free)) * HARTREE
assert recovery < 1e-8
print("E_l set on each level, R Kmax 4 (eV):", np.round(recovered * HARTREE, 5))
print(f"largest error then = {recovery:.1e} eV")

# ---- shift of one LAPW caused by the missing l, against the explicit tail sum
K5 = K_all[4:5]
size5 = np.linalg.norm(K5)
for lmax in (2, 4, 6):
    S1, H1 = assemble(K5, free[4], lmax)
    shift = H1[0, 0] / S1[0, 0] - free[4]
    tail = sum((2 * l + 1) * spherical_jn(l, size5 * R) * size5
               * spherical_jn(l, size5 * R, derivative=True) for l in range(lmax + 1, 31))
    predicted = -2 * np.pi * R**2 / Omega * tail / S1[0, 0]
    assert shift < 0 and abs(shift - predicted) < 1e-11 + 1e-7 * abs(shift)
    print(f"single LAPW of band 5, E_l on level, l_max {lmax}: shift {shift * HARTREE:.3e} eV")
print(f"KR of band 5 = {size5 * R:.4f}")

# ---- Laplacian form of the kinetic energy is Hermitian only for complete l
defects = []
for lmax in (4, 8, 12):
    HL = assemble(K6, E_lin, lmax, gradient_form=False)[1]
    defects.append(np.max(abs(HL - HL.T)) * HARTREE)
assert defects[0] > 10 * defects[1] > 100 * defects[2]
print(f"Laplacian form, R Kmax 6, largest |H-H^T| at l_max 4, 8, 12: {show(defects)} eV")
print("finished without a failed check")
```

Running it gives:

```
a = 4.00 A, R = 1.60 A, V0 = -10.00 eV, E_l = -4.00 eV
k in units of 2pi/a: [0.1 0.2 0.3] ; 2pi/a = 1.57080 1/A
sphere volume fraction = 0.26808
largest error of interstitial formula against quadrature = 3.6e-16
largest error of R^2 W = -2 (atomic units) = 2.2e-14
largest matrix-element error, l_max 5, against quadrature = 3.3e-12 Ha
two waves, G/(2pi/a): [[0, 0, 0], [0, 0, -1]]
GR = 2.51327, j1(GR)/(GR) = 0.165104
interstitial: S11 0.731917, S12 -0.132785, H11 -6.35589 eV, H12 1.52757 eV
l=0: N_l 1.783e-03 eV^-2, adds S11 0.211706, S12 0.166350, H11 -2.10946 eV, H12 -1.63393 eV
l=1: N_l 3.169e-04 eV^-2, adds S11 0.041280, S12 -0.039377, H11 -0.11694 eV, H12 0.13227 eV
l=2: N_l 9.634e-05 eV^-2, adds S11 0.001802, S12 0.000048, H11 0.01863 eV, H12 0.00045 eV
l=3: N_l 3.900e-05 eV^-2, adds S11 0.000036, S12 0.000093, H11 0.00107 eV, H12 0.00264 eV
l_max 12: S11 0.986743, S12 -0.005673, S22 0.999552
l_max 12: H11 -8.56257, H12 0.02889, H22 -4.92138 eV
two-wave eigenvalues (eV): [-8.67772 -4.92359]
free-electron levels 1-5 (eV): [-8.68389 -4.92359 -3.04344 -1.16329  0.71686]
errors of bands 1-5 (eV) against l_max, at R Kmax = 8
l_max  2:  -6.21e-05  -1.05e-01  -2.21e-01  -3.80e-01  -5.41e-01
l_max  4:   2.31e-03  -3.04e-04  -1.34e-03  -3.63e-03  -7.76e-03
l_max  6:   2.31e-03   2.61e-06   1.64e-06   1.90e-04   1.30e-03
l_max  8:   2.32e-03   2.76e-06   2.85e-06   1.96e-04   1.32e-03
l_max 10:   2.32e-03   2.76e-06   2.85e-06   1.96e-04   1.32e-03
l_max 12:   2.32e-03   2.76e-06   2.85e-06   1.96e-04   1.32e-03
largest shift from l_max 10 to 12 = 2.7e-08 eV
errors of bands 1-5 (eV) against R Kmax, at l_max = 12
R Kmax  4.0,  17 waves, least S eigenvalue 6.9e-01:   4.20e-03   4.69e-06   4.58e-06   3.06e-04   1.97e-03
R Kmax  6.0,  57 waves, least S eigenvalue 4.8e-02:   2.89e-03   3.35e-06   3.45e-06   2.34e-04   1.54e-03
R Kmax  8.0, 132 waves, least S eigenvalue 9.2e-04:   2.32e-03   2.76e-06   2.85e-06   1.96e-04   1.32e-03
R Kmax 10.0, 264 waves, least S eigenvalue 1.5e-05:   2.06e-03   2.49e-06   2.55e-06   1.76e-04   1.19e-03
largest shift from R Kmax 8 to 10 = 2.6e-04 eV
band 1: d^2 = 1.006e-05, lower bound on error for complete l = 3.784e-05 eV
band 5, R Kmax 6, E_l = level -/+ 2 eV: errors   6.34e-05   9.09e-05 eV
band 5, R Kmax 6, E_l = level -/+ 4 eV: errors   8.51e-04   1.78e-03 eV
power of the mean error in |level - E_l| = 4.093
E_l set on each level, R Kmax 4 (eV): [-8.68389 -4.92359 -3.04344 -1.16329  0.71686]
largest error then = 6.4e-15 eV
single LAPW of band 5, E_l on level, l_max 2: shift -3.286e-01 eV
single LAPW of band 5, E_l on level, l_max 4: shift -6.356e-03 eV
single LAPW of band 5, E_l on level, l_max 6: shift -1.943e-05 eV
KR of band 5 = 2.6834
Laplacian form, R Kmax 6, largest |H-H^T| at l_max 4, 8, 12:   2.07e-01   5.74e-05   5.38e-10 eV
finished without a failed check
```
